# Locating a Slab's Bulk Reference Potential with a One-Period Running Average

## Definitions and conventions

A slab is periodic in $x,y$ with surface cell area $A$ and has vacuum on both sides along its normal $z$. Its electrostatic potential, averaged over the surface cell, is $\phi(z)$, in volts. A positive charge raises $\phi$; an electron has the energy $-e\phi$, with $e>0$. The zero is the vacuum level, which is common to both sides when the two faces are equivalent.

The repeat $d$ is the smallest distance for which $\phi(z+d)=\phi(z)$ in the slab's interior. This is the meaning that "layer spacing" must have here. It can differ from the distance between neighbouring atomic planes: in CaF$_2$ along [111] the planes come in the order F, Ca, F, at heights $-d/4,\,0,\,d/4$, and the repeat is the whole trilayer. The volume per repeat is $\Omega=Ad$.

The running average with window $w$ is

$$\bar\phi_w(z)=\frac1w\int_{z-w/2}^{z+w/2}\phi(z')\,dz',\qquad \bar\phi\equiv\bar\phi_d .$$

The claim is that $\bar\phi$ is constant wherever its whole window lies in the periodic interior. The constant is a reference level to which bulk energies can be attached. Its height above vacuum depends on the surface as well as on the bulk.

## Why the harmonics vanish

In the interior, write $\phi(z)=\sum_m c_m e^{ik_mz}$ with $k_m=2\pi m/d$. Integrating one term with $m\neq0$ gives

$$\frac1w\int_{z-w/2}^{z+w/2}e^{ik_mz'}dz'
=e^{ik_mz}\,\frac{e^{ik_mw/2}-e^{-ik_mw/2}}{ik_mw}
=e^{ik_mz}\,\frac{\sin(\pi mw/d)}{\pi mw/d}.$$

For $m=0$ the factor is 1. For $w=d$ the numerator is $\sin(\pi m)=0$ for every nonzero integer $m$, so $\bar\phi=c_0$. A window of $2d$ or $3d$ also works, but it needs a thicker interior.

The same result follows without a Fourier series. Differentiating the integral with respect to its limits gives

$$\frac{d\bar\phi}{dz}=\frac{\phi(z+d/2)-\phi(z-d/2)}{d}.$$

The right side is zero when the potential repeats. This identity also holds near a surface, where it measures how far the potential is from repeating.

Two departures from periodicity are useful in practice.

- **Uniform field.** If $\phi$ is periodic plus $az$, the symmetric window returns $c_0+az$. The ramp survives, and there is no single reference level until it has been identified and treated.
- **Uniform net charge density $\rho_0$.** Poisson's equation adds $\kappa z^2/2$ with $\kappa=-\rho_0/\varepsilon_0$. Since the mean of $z'^2$ over the window is $z^2+d^2/12$, the average is $\kappa z^2/2+\kappa d^2/24$. The curvature survives, with a small constant offset.

For a film on a substrate with repeats $d_1$ and $d_2$, apply the two windows one after the other. Each pass multiplies the harmonics by its own factor, so those of both materials vanish. A plateau then requires periodic material over $(d_1+d_2)/2$ on either side of the point considered.

## Height of the level above vacuum

Suppose the slab is a stack of identical layers, each neutral and without a dipole along $z$. Let $\lambda(z)$ be the planar-averaged charge density of one layer and $v(z)$ its potential, so that $v''=-\lambda/\varepsilon_0$. With no applied field, neutrality makes $v'$ vanish on both sides. The potential step across the layer is then, by parts,

$$v(\infty)-v(-\infty)=\int v'\,dz=-\int z\,v''\,dz=\frac1{\varepsilon_0}\int z\lambda\,dz ,$$

which is zero without a dipole. Thus $v$ vanishes outside the layer's charge cloud.

In the interior $\phi(z)=\sum_n v(z-nd)$. Integrating this sum over one period covers the whole axis once for a single $v$, so $\bar\phi=(1/d)\int v\,dz$. Two integrations by parts give

$$\int v\,dz=\Big[zv-\tfrac12z^2v'\Big]_{-\infty}^{\infty}+\int\tfrac12z^2v''\,dz
=-\frac1{2\varepsilon_0}\int z^2\lambda\,dz .$$

The bracket is zero because $v$ and $v'$ vanish outside. With $A\int z^2\lambda\,dz=\int z^2\rho\,d^3r$ over one layer,

$$\bar\phi=-\frac{1}{2\varepsilon_0\Omega}\int z^2\rho\,d^3r .$$

The spread of the electrons around the nuclei contributes negatively to this second moment and so raises the interior potential.

Now let the layer consist of spherical ions. An ion at height $h$ has nuclear charge $Z$, $N_e$ electrons and net charge $q=Z-N_e$ in units of $e$. With $\zeta$ measured from its nucleus and electron density $n$, its second moment is

$$e\Big[Zh^2-\int n\,(h+\zeta)^2d^3r\Big]=e\Big[qh^2-\tfrac13\langle r^2\rangle\Big].$$

The term linear in $\zeta$ vanishes by symmetry, and $\langle\zeta^2\rangle=\langle r^2\rangle/3$, where $\langle r^2\rangle$ is summed over all electrons of the ion. For Ca$^{2+}$ at $h=0$ and two F$^-$ at $h=\pm d/4$,

$$\bar\phi=\frac{e}{2\varepsilon_0\Omega}\left[2\Big(\frac d4\Big)^2+\frac{\langle r^2\rangle_{\rm Ca}+2\langle r^2\rangle_{\rm F}}3\right].$$

**The surface contribution.** Move the outermost F$^-$ plane outward by $\delta$ on both faces. Each face gains an outward dipole $-e\delta$ per cell. By the step formula, the potential outside minus that inside changes by $-e\delta/(\varepsilon_0A)$. With the vacuum fixed at zero, the interior rises by

$$\Delta\bar\phi=\frac{e\delta}{\varepsilon_0A}.$$

The bulk has not changed, yet the level has. The flat value is therefore a reference *inside* the material, and its position relative to vacuum belongs to a particular surface.

## Scheme

Let $z_j=z_0+j\Delta$ be the grid along the normal. Form the cumulative integral of the piecewise linear interpolant. Between nodes, with $t=x-z_j$, it is

$$I(x)=I_j+\phi_jt+\frac{(\phi_{j+1}-\phi_j)t^2}{2\Delta}.$$

This accepts a window that is not a whole number of grid steps. The interpolation then leaves a small ripple even when $d$ is correct. On fine grids it falls roughly as $\Delta^2$ for an all-electron potential, which has kinks at the nuclear planes, and roughly as $\Delta^3$ for a smooth potential.

```
input: phi3d on a grid, repeat d, step D
phi[j] = mean of phi3d over the surface cell at z[j]
phi    = phi - vacuum value of phi
I[0]   = 0
for j = 0 .. n-2:
    I[j+1] = I[j] + D*(phi[j] + phi[j+1])/2
for each x with x-d/2 and x+d/2 within the grid's range:
    avg(x) = (I(x+d/2) - I(x-d/2))/d
range  = max(avg) - min(avg) over the central period
level  = mean(avg) over the central period
if range exceeds the accuracy wanted:
    check d, grid step, thickness, residual field, net charge
return level, range
```

The repeat should come from the relaxed geometry of the slab's middle. For inequivalent faces the two vacuum values differ, and the output must say which one was subtracted.

To place a band edge, take its bulk energy $\varepsilon$ relative to the bulk cell average of the electron's electrostatic energy, $\bar U_{\rm bulk}$. That cell average is the $m=0$ term which the window extracts from the slab. Hence

$$\varepsilon_{\rm vac}=(\varepsilon-\bar U_{\rm bulk})-e\bar\phi_{\rm slab}.$$

Both calculations must use the same definition of the potential, the same pseudopotentials if there are any, and the same strain. Otherwise the two averages do not refer to the same quantity.

**Cost.** Planar averaging reads each three-dimensional grid value once. The cumulative integral and its differences take a time proportional to the number of points along $z$. Both are small beside the calculation that produced the potential.

**Stability.** The difference of two cumulative integrals loses some significant digits, because $I$ grows with the slab thickness while the difference stays near $\bar\phi d$. The relative rounding error therefore grows roughly as the number of repeats, which is harmless in double precision for ordinary slabs. Subtracting the vacuum value first stops $I$ from growing across the vacuum; inside the slab it still grows by $\bar\phi d$ per repeat.

## Worked example: CaF$_2$(111)

The slab has seven trilayers and a rough lattice constant of 0.546 nm. Its density is a superposition of free Ca$^{2+}$ and F$^-$ ions from all-electron Hartree–Fock calculations in quadruple-zeta bases. The ions are frozen: they do not respond to the crystal or to the surface. The potential follows from a one-dimensional Poisson equation for the whole slab.

The geometry gives $d=0.3152$ nm, $A=0.1291$ nm$^2$ and $\Omega=0.04069$ nm$^3$. The ions have $\langle r^2\rangle_{\rm Ca}=0.04322$ nm$^2$ and $\langle r^2\rangle_{\rm F}=0.04475$ nm$^2$. The bracket in the moment formula is

$$2(0.0788)^2+\frac{0.04322+2(0.04475)}3=0.01242+0.04424=0.05666\ \text{nm}^2 .$$

With $e/(2\varepsilon_0)=9.05$ V nm,

$$\bar\phi=9.05\times\frac{0.05666}{0.04069}=12.6\ \text{V}.$$

An electron at this level has the energy $-12.6$ eV relative to vacuum. The smoothed Poisson solution gives the same level to the printed 0.1 mV. This agreement tests the derivation and the numerics; it does not test the frozen-ion model. About 2.8 V comes from the positions of the ionic charges and 9.8 V from the spread of the electron clouds.

**Raw and smoothed potential.** In the central period the raw potential runs from 2.3 to 37.0 V, so its variation is almost three times the level sought. The first four harmonics have amplitudes of 9.98, 0.18, 2.86 and 3.72 V. Their uneven order follows from Poisson's equation:

$$c_m=\frac{e}{\varepsilon_0\Omega k_m^2}\left[f_{\rm Ca}(k_m)+2f_{\rm F}(k_m)\cos\frac{\pi m}{2}\right],$$

where $f$ is the nuclear charge minus the Fourier transform of the electron cloud. For odd $m$ the two F planes cancel each other. For $m=2$ they oppose Ca, and the small amplitude shows that the cancellation is nearly complete. For $m=4$ all planes add. After averaging over $d$, the largest remaining harmonic is $3.5\times10^{-12}$ V.

**Distance from the surface.** Over one period centred on each trilayer, from the outermost inward, the smoothed potential varies by 6.3 V, 1.3 mV, $2\times10^{-8}$ V and $1\times10^{-11}$ V. The small values probe the far tail of F$^-$, which the quadruple-zeta Gaussian basis cuts off too quickly; a near-complete basis gives 1.5 mV, $5.5\times10^{-7}$ V and about $10^{-9}$ V for the last three. The decay is rapid because a missing neutral, dipole-free trilayer would have contributed nothing beyond its own electron cloud. Self-consistent electrons and relaxed atoms can carry the disturbance deeper, so these depths should not be used to choose the thickness of a real slab calculation.

At $z=3.4d$ from the slab's centre, close to a surface, the average has a slope of $-51.43$ V/nm. The end-point difference gives the same value to about 5 parts in $10^5$.

**Convergence.** Going from triple- to quadruple-zeta bases moves the level by $-8$ mV. A near-complete basis for F$^-$ raises it again by about 1 mV. Doubling the grid from 600 to 1200 points per repeat moves it by 0.014 mV. This small figure belongs to the finite-difference Poisson solution, which puts all charge on the nodes, so that its potential is piecewise linear and is integrated exactly. The exact potential sampled on the same grids would carry the aliasing error derived below, 0.39 mV and 0.10 mV respectively. Going from five to seven trilayers moves the level by about $10^{-9}$ V in this basis and by about $2\times10^{-8}$ V in a near-complete one. These shifts describe convergence within the frozen-ion model.

## Failure modes

**A distance between planes is used as the window.** With $w=d/4$, the spacing between neighbouring F and Ca planes, the factor for $m=1$ is $\sin(\pi/4)/(\pi/4)=0.90$, and the smoothed curve still varies by 19.2 V. With $w=d/2$ the factor is 0.64 and the variation is 11.7 V. The curve looks smoother than the original but has no plateau.

**The window is slightly wrong.** Let $w=(1-\eta)d$ with small positive $\eta$. A full period integrates to $dc_0$; what the window omits is a strip of width $\eta d$ centred half a period away. Therefore

$$\bar\phi_w(z)=\frac{dc_0-\eta d\,\langle\phi\rangle_{\rm strip}}{(1-\eta)d}
=c_0+\frac{\eta}{1-\eta}\big(c_0-\langle\phi\rangle_{\rm strip}\big).$$

The ripple is about $\eta$ times the raw variation. For $\eta=0.02$ the prefactor times 34.7 V is 0.71 V. The computed ripple is 0.67 V, smaller because averaging over the strip lowers the sharp maximum. A 2% mismatch between the assumed and actual spacing thus leaves a ripple of more than half a volt here. Its mean over a true period is still $c_0$, since the $m=0$ factor is 1 for any window.

**One grid point too many.** With $N$ points per repeat, a sum of $N$ equal weights is constant from node to node. Including both end points with full weight gives $N+1$ values, one of which is counted twice. The sum is then $Nc+\phi_j$, where $c$ is the constant $N$-point mean, and the ripple is the raw variation divided by $N+1$. For $N=48$ this is $34.7/49=0.71$ V, as computed. The correct sum leaves about $10^{-11}$ V. Half weights at the two ends, as in the scheme above, also avoid the fault.

**A flat curve at the wrong height.** On the nodes, the harmonics $m=lN$ look like constants, so the $N$-point mean is $c_0+\sum_{l\ne0}c_{lN}$ when the origin lies on a node. For large $k$ the electron clouds contribute little and $f$ tends to the nuclear charge. If all nuclear planes lie on nodes, their terms add. With $Z_{\rm tot}=20+2\times9=38$ and $\sum_{l\ge1}l^{-2}=\pi^2/6$,

$$\sum_{l\ne0}c_{lN}\approx\frac{eZ_{\rm tot}}{\varepsilon_0\Omega}\,\frac{2d^2}{4\pi^2N^2}\,\frac{\pi^2}{6}
=\frac{eZ_{\rm tot}}{12\,\varepsilon_0\Omega}\Delta^2 .$$

For $\Delta=0.3152/48=0.00657$ nm this gives 0.061 V; the computed error is 0.060 V. Flatness does not reveal it, so the grid must be refined separately. The estimate applies to bare nuclei; a smooth pseudopotential has weaker high harmonics.

**The surface is not converged.** Moving the outer F planes outward by 0.00105 nm raises the level by $18.1\times0.00105/0.1291=0.147$ V, in agreement with the slab solution. The interior stays flat to better than $10^{-5}$ V. A perfect plateau therefore says nothing about whether the surface geometry is right.

## How far the frozen-ion level can be trusted

CaF$_2$ is a wide-gap insulator that can be grown by atomic layer deposition. The lattice constant used here is close to that of the real crystal, and (111) is a nonpolar face. The assumption examined here is that the ions remain free and spherical.

At the outermost F$^-$ site, the point-ion field of the cut crystal is 19.9 V/nm, directed outward. At a bulk F$^-$ site the same sum gives $3\times10^{-8}$ V/nm, as tetrahedral symmetry requires. For polarizability volume $\alpha$, the induced dipole obeys

$$p=4\pi\varepsilon_0\alpha\Big(E-\frac{Sp}{4\pi\varepsilon_0}\Big)
\quad\Rightarrow\quad
\Delta\bar\phi=-\frac{p}{\varepsilon_0A}=-\frac{4\pi\alpha E}{A(1+\alpha S)} ,$$

where $S=\sum R^{-3}$ runs over the neighbours in the same plane, whose dipoles oppose the field. For the free ion, Hartree–Fock in an augmented triple-zeta basis gives $\alpha=0.00105$ nm$^3$. With this $\alpha$ the shift would be $-2.0$ V without the neighbours; with them it is $-1.7$ V. These values are not converged: a larger basis with more diffuse functions gives $\alpha=0.00158$ nm$^3$ and a shift of about $-2.4$ V with the neighbours included. Correlation, which is absent here, raises the free-ion $\alpha$ further.

The crystal also compresses F$^-$. This was imitated by a shell of charge $+e$ around the ion, with the radius set to the Ca–F distance, 0.236 nm, or to half of it. The contraction lowers the level by 0.04 V and 0.62 V respectively, and the surface polarization shift becomes $-1.68$ V and $-1.37$ V. The two effects together amount to roughly $-1.7$ to $-2.0$ V for these choices in the augmented triple-zeta basis, and to about $-2.2$ to $-2.3$ V in the larger one. They are estimates of size, not bounds: the response is taken as linear in a uniform field, which is a poor approximation for the free ion at this field strength, and the polarization of deeper ions and of Ca$^{2+}$ is omitted. The point-ion field on the outermost Ca$^{2+}$ plane points inward, so its polarization would offset part of the shift.

A lattice constant 1% larger, with the ions held fixed, lowers the level by 0.32 V. Electron correlation, charge transfer and full surface relaxation are not included. A deposited film may also have grain boundaries, adsorbates and charged defects. Surface dipoles shift its level by the step formula. Net charge spread through the interior bends the plateau, while unequal charges on the two faces can tilt it.

The 12.6 V is thus a model value with an uncertainty of the order of 2 V, judged from the effects estimated here; the omitted ones are not bounded. That uncertainty concerns the height of the level. The cancellation of the harmonics needs a periodic interior and the correct repeat, whatever the quality of the density. The numerical output lists the values of the slab calculation and of the augmented triple-zeta estimates.

## Computed values

```
lattice constant (rough input)      0.546 nm
repeat distance d                   0.3152 nm
F plane to Ca plane, d/4            0.0788 nm
surface cell area A                 0.1291 nm^2
volume per formula unit             0.04069 nm^3
grid points per d                   1200
sum <r^2> of Ca2+                   0.04322 nm^2
sum <r^2> of F-                     0.04475 nm^2
raw potential, central min          2.334 V
raw potential, central max          37.012 V
raw harmonic m=1, amplitude         9.9839 V
raw harmonic m=2, amplitude         0.1765 V
raw harmonic m=3, amplitude         2.8562 V
raw harmonic m=4, amplitude         3.7162 V
largest harmonic after window d     3.5e-12 V
peak-to-peak, window 0.25 d         19.1753 V
peak-to-peak, window 0.50 d         11.7275 V
peak-to-peak, window 0.98 d         0.6659 V
smoothed range, trilayer 1 (outermost) 6.27e+00 V
smoothed range, trilayer 2             1.31e-03 V
smoothed range, trilayer 3             2.43e-08 V
smoothed range, trilayer 4 (central)   1.17e-11 V
slope of average at z=3.4 d         -51.4334 V/nm
slope from end-point difference     -51.4310 V/nm
level above vacuum, slab            12.5970 V
level above vacuum, moment formula  12.5970 V
electron energy at the level        -12.5970 eV
coarse grid, points per d           48
ripple with N equal weights         1.3e-11 V
ripple with N+1 equal weights       0.7077 V
coarse-grid error of the level      0.0603 V
outer F planes moved outward by     0.00105 nm
level shift, slab                   0.1473 V
level shift, dipole formula         0.1473 V
shift, triple- to quadruple-zeta    -0.0080 V
shift, 600 to 1200 points per d     1.4e-05 V
shift, 5 to 7 trilayers             1.4e-09 V
field on outermost F-, outward      19.940 V/nm
same sum at a bulk F- site          3.0e-08 V/nm
sphere radii, loose and tight       0.2364, 0.1182 nm
free  F-: polarizability volume     0.001051 nm^3
free  F-: contraction shift         0.000 V
free  F-: surface polarization shift -1.699 V
loose F-: polarizability volume     0.001039 nm^3
loose F-: contraction shift         -0.042 V
loose F-: surface polarization shift -1.683 V
tight F-: polarizability volume     0.000815 nm^3
tight F-: contraction shift         -0.617 V
tight F-: surface polarization shift -1.369 V
shift for 1% larger lattice         -0.317 V
```
